# Elongated Adsorbates Can Jam at Higher Coverage than Round Ones

To estimate the growth per cycle of atomic layer deposition from the size of a precursor fragment, one divides a saturation coverage by the area of the fragment's footprint, which gives fragments per area, and then by the number of metal atoms per volume of the film, if each fragment carries one metal atom. If the fragment is elongated, a decision follows: should the coverage of round footprints be lowered, kept or raised? The belief examined here says that it must be lowered, because elongated footprints obstruct one another more. For randomly oriented ellipses twice as long as wide, on a smooth surface and after a long exposure, it must be raised. At short exposure, or on a surface with few binding sites, the belief can still be right.

**The model**

Footprints are hard ellipses with semi-axes $a\ge b$ and area $s=\pi ab$. They land one at a time at uniformly random positions and angles on a smooth plane. A landing that would overlap an earlier footprint fails. A successful one is permanent: no hopping, turning or desorption follows. The coverage $\theta$ is the covered fraction of the area, and the dose $t$ is the number of attempts per area $s$. The layer is jammed when no further footprint fits at any position and angle. Disks and ellipses are compared at equal $s$.

**Why the belief tempts**

At low coverage the belief is correct. Describe a convex footprint by its support function $h(\alpha)$, the distance from its centre to the tangent line whose normal $\mathbf u$ points along $\alpha$. The boundary point is $\mathbf x=h\mathbf u+h'\mathbf u_\perp$, with $\mathbf u_\perp=d\mathbf u/d\alpha$, so $d\mathbf x/d\alpha=(h+h'')\mathbf u_\perp$. The perimeter and area are therefore

$$P=\int_0^{2\pi}(h+h'')\,d\alpha=\int_0^{2\pi}h\,d\alpha,$$
$$s=\tfrac12\int_0^{2\pi}h(h+h'')\,d\alpha=\tfrac12\int_0^{2\pi}(h^2-h'^2)\,d\alpha,$$

where periodicity removes the boundary terms.

Two ellipses overlap when the vector $\mathbf d$ between their centres satisfies $\mathbf d\cdot\mathbf u<h_1+h_2$ for every $\mathbf u$. The blocked region thus has support function $h_1+h_2$ and area

$$2s+\int_0^{2\pi}(h_1h_2-h_1'h_2')\,d\alpha .$$

Now average over the angle of the second ellipse. The mean of $h_2$ is $P/2\pi$ and the mean of $h_2'$ is zero, so the integral becomes $P^2/2\pi$. In units of $s$, the mean blocked area is

$$B=2+\frac{P^2}{2\pi s}.$$

Since $P^2\ge4\pi s$, with equality for the disk, $B=4$ for disks and more for other ellipses. At aspect ratio 2 it is 4.378.

Each success adds $s$ to the covered area, so $d\theta/dt$ equals the probability that a landing fits. To first order in coverage this is $1-B\theta$. Inserting $\theta\approx t$ and integrating gives

$$\theta=t-\tfrac12Bt^2+O(t^3).$$

Ellipses therefore start more slowly. The tempting step is to carry this order through to jamming. But the linear rate vanishes at $\theta=1/B$, which is 0.25 for disks, far below their jammed coverage. In a crowded layer the blocked regions of different adsorbates overlap, and $B$ no longer determines how much free space is left.

**Elongation without freedom of angle changes nothing**

Suppose that all ellipses are parallel, with long axes along $x$. The map $x\to x/a,\ y\to y/b$ turns each into a unit disk. It keeps uniform positions uniform, preserves overlap or its absence, and multiplies all areas by the same factor. Each sequence of landings becomes a sequence for disks with the same coverage, so on an infinite plane the two jammed coverages are equal. Any difference between disks and randomly oriented ellipses must come from the freedom of angle.

That freedom acts in two directions. Misaligned neighbours block more area, as $B$ shows. Yet jamming is also a stricter condition: a layer closed to one angle may still be open to another, and must then be filled further. Which effect wins has to be computed.

**Computing the jammed state**

The simulation needs a test for overlap. Write ellipse $i$ as $Q_i(\mathbf r)\le0$, where $Q_i=(\mathbf r-\mathbf r_i)^TM_i(\mathbf r-\mathbf r_i)-1$ and $M_i$ has eigenvalues $1/a^2,1/b^2$. Let $A_i$ be the $3\times3$ matrix of $Q_i$ acting on $(x,y,1)$. Both have determinant $-1/(a^2b^2)$. With $\mathbf r_1=0$ and $\mathbf r_2=\mathbf d$,

$$p(\lambda)=\frac{\det(\lambda A_1+A_2)}{\det A_1}=\lambda^3+f_1\lambda^2+f_2\lambda+1,$$
$$f_1=\mathrm{tr}(A_1^{-1}A_2)=\mathrm{tr}(M_1^{-1}M_2)+1-\mathbf d^TM_2\mathbf d .$$

For an angle $\gamma$ between the long axes,

$$\mathrm{tr}(M_1^{-1}M_2)=2\cos^2\gamma+\left(\frac{a^2}{b^2}+\frac{b^2}{a^2}\right)\sin^2\gamma=2+\left(\frac ab-\frac ba\right)^2\sin^2\gamma .$$

Exchanging the ellipses gives $f_2$, with $M_1$ in the last term.

For $\lambda>0$, $\det(\lambda A_1+A_2)$ is $\det(\lambda M_1+M_2)>0$ times the minimum of $\lambda Q_1+Q_2$ over the plane. As $\det A_1<0$, $p$ has the opposite sign to this minimum. If the ellipses share an interior point, the minimum is negative for every $\lambda>0$, and $p$ has no positive root. If they are disjoint, the larger of $Q_1,Q_2$ is positive everywhere. The minimax theorem, valid because the $Q_i$ are convex, then supplies a $\lambda>0$ with a positive minimum. There $p<0$, while $p(0)=1$ and $p(\infty)>0$, so $p$ has two distinct positive roots.

The product of the three roots is $-1$. Two distinct positive roots therefore exist when

$$f_1^2f_2^2-4f_1^3-4f_2^3+18f_1f_2-27>0$$

and at least one of $f_1,f_2$ is negative. The first condition makes the roots real and distinct; the second excludes three negative roots, for which both coefficients would be positive.

Jamming must also be established over a continuum of positions and angles. Divide it into boxes of widths $w,w,\Delta$ in $x,y$ and angle. Within a box, $\mathbf d\cdot\mathbf u$ differs from its central value by at most $w/\sqrt2$. For an ellipse $h=\sqrt{a^2\cos^2\alpha+b^2\sin^2\alpha}$, with $\alpha$ measured from the long axis. The Cauchy inequality gives $h\ge(a+b)|\sin\alpha\cos\alpha|$, hence

$$|h'|=\frac{(a^2-b^2)|\sin\alpha\cos\alpha|}{h}\le a-b .$$

Let $q=w/\sqrt2+(a-b)\Delta/2$ and $\mu=1-q/2b>0$. If the central ellipse overlaps an adsorbate when $\mathbf d$ is replaced by $\mathbf d/\mu$, then, because $h_1+h_2\ge2b$,

$$\mathbf d\cdot\mathbf u<\mu(h_1+h_2)\le h_1+h_2-q .$$

The margin $q$ covers every change within the box, so the whole box is blocked and can be deleted. Remaining boxes are sampled at random and subdivided until none is left. Omitting blocked boxes omits failures alone; the dose is advanced by the expected number of omitted attempts.

On periodic squares of area $400s$, the mean jammed coverages, with one standard error, are:

- disks, 12 layers: $0.548\pm0.003$;
- parallel ellipses of ratio 2, 12 layers: $0.550\pm0.003$;
- randomly oriented ellipses of ratio 2, 8 layers: $0.579\pm0.003$.

The parallel ellipses agree with the disks, as the map requires. Free angles raise the coverage by $0.031\pm0.004$, or 5.7% of the disk value. This refutes the belief as a general statement about jammed layers.

The landings show how the extra space is used. In four of the layers, 60 evenly spaced angles were tried at each landing point, with only the earlier adsorbates present. On average 96% of them fitted for the first fifth of arrivals, but 12% for the last fifth. Late holes are thus closed to most angles, and repeated attempts find the few that fit.

**When the order returns**

The search for suitable angles takes dose. At $t=10$ the mean coverage is 0.474 for disks and 0.459 for ellipses; at $t=100$ it is 0.519 and 0.520, a difference too small to interpret. The advantage of ellipses belongs to the last, slow part of the filling.

Greater elongation also restores the order. For ratio 8, $B=8.79$, and the jammed value was extrapolated. Late in the process, isolated holes each admit one more ellipse. Assume that small holes shrink in proportion in both positions and in the angle. A hole of relative size $\varepsilon$ then has volume proportional to $\varepsilon^3$ and remains empty with probability $e^{-c\varepsilon^3t}$. If the density of hole sizes is finite and nonzero at $\varepsilon=0$, the missing coverage obeys

$$\theta_J-\theta(t)\propto\int_0^\infty e^{-c\varepsilon^3t}\,d\varepsilon\propto t^{-1/3}.$$

An eightfold dose halves it: $\theta_J-\theta(8t)=\tfrac12[\theta_J-\theta(t)]$, so $\theta_J=2\theta(8t)-\theta(t)$. For ratio 2, doses 125 and 1000 give 0.578, against 0.579 from the jammed layers. For ratio 8, two layers filled by plain repeated attempts have mean coverages 0.426 and 0.463, which extrapolate to about 0.50. This is below the disk value, provided the late-stage law already holds approximately at these doses.

**A titanium oxide estimate**

Consider TiO2 grown from titanium tetraisopropoxide at 473 K. Assume that the surface fragment keeps two ligands and that two Ti–O bonds to the surface fix its angle. A rough footprint of $1.2\times0.6$ nm has area $s=\pi(1.2)(0.6)/4=0.565$ nm². On a smooth plane the jammed layer holds $0.579/0.565=1.02$ Ti per nm². An oxide density of roughly 3.9 g/cm³ corresponds to 29.4 Ti per nm³, so the growth per cycle is $1.024/29.4=0.035$ nm. A round footprint of equal area gives 0.033 nm.

A real pulse need not reach jamming. At 0.1 Torr the kinetic flux $p/\sqrt{2\pi mk_BT}$ is $9.58\times10^4$ nm⁻² s⁻¹. With an assumed probability of $10^{-3}$ that an impinging molecule attempts to bind, a 1 s pulse gives $t=9.58\times10^4\times10^{-3}\times0.565\approx54$. The simulated coverages are then 0.507 for ellipses and 0.512 for disks: the gain has not appeared.

Real oxides also bind at particular sites. To size this effect, hydroxyls were placed at random with a rough density of 5 nm⁻², and fragments were allowed only at the midpoints of pairs 0.25 to 0.50 nm apart. The long axis was set perpendicular to the pair, and each hydroxyl was used once. Candidates were tried in random order until the list was exhausted, with the same lists for both shapes. Over 12 surfaces the coverage was 0.363 for ellipses and 0.378 for disks, a paired difference of $-0.015\pm0.003$. Here the belief holds. These hydroxyls may lie arbitrarily close together, which real ones cannot; keeping them at least 0.25 nm apart raises the coverages to about 0.41 for ellipses and 0.43 for disks. The widest pairs are also doubtful: two Ti–O bonds of about 0.18 nm span at most 0.36 nm unless the surface oxygens move. With that upper limit, and again no minimum distance between hydroxyls, the coverages fall to about 0.30 for ellipses and 0.31 for disks, with the disks still ahead by a paired difference of about $0.008\pm0.002$. The original lists, with pairs up to 0.50 nm, held on average 7.4 pairs per nm², or about 4 candidates per footprint area, each with one angle. That is fewer than the 10 attempts per footprint area at which ellipses still lag on the smooth plane, which fits the order found. It does not give the level: at $t\approx4$ the smooth plane already reaches about 0.415 for ellipses and 0.437 for disks.

Growth of a few hundredths of a nanometre per cycle is the rough size known for this process, but that agreement cannot identify the footprint's shape. In the model, binding to pairs lowers the ellipse result from 0.035 to 0.022 nm, much more than the shape changes it. On the smooth plane, making both footprint dimensions 5% larger lowers the Ti density by 9.3%, also more than the 5.7% gain. Hopping matters less if its barrier is high: for 1.5 eV and a prefactor of $10^{13}$ s⁻¹, an adsorbate makes about 0.01 hops in a 10 s cycle, whereas near 1.3 eV it makes about one. A coverage of 0.58 is therefore the appropriate input for ratio 2 when binding sites are much denser than the hydroxyls assumed above, angles are random, adsorbates stay fixed and the layer is close to jamming. That takes a very large dose: by the $t^{-1/3}$ law, the missing coverage of the ellipses, 0.059 at $t=100$, falls to 0.01 only near $t=2\times10^4$. For parallel ellipses on a smooth plane, no correction for elongation is needed. Other outlines have their own value: parallel squares, and by the same map parallel rectangles, jam near 0.56. In other cases, the actual sites, angles, motion and dose should be simulated before a correction is chosen.
